# Why does staging give all internal modes of a ring polymer the same frequency?

I am setting up path-integral molecular dynamics for liquid para-H₂ at 14 K with $P$ = 48 beads per molecule, and I want to use the staging variables

$$u_1=q_1,\qquad u_k=q_k-\frac{(k-1)\,q_{k+1}+q_1}{k}\quad(k=2,\dots,P).$$

I would like to see three claims proved: that the Jacobian is 1, that the ring of springs becomes a sum of independent squares with masses $m_k=mk/(k-1)$, and that the forces on the $u_k$ follow from a two-term recursion.

I am also puzzled by the frequencies. The ring has a whole spectrum of them, and a linear change of coordinates cannot alter a spectrum. How can they all become equal? Does the equality survive when a potential acts on the beads, and what do I gain at my temperature and bead number?

---

## Answer

The change of coordinates makes the spring energy diagonal. The frequencies become equal in a second step, the choice of fictitious masses, which changes the dynamics and leaves the distribution of positions as it was.

### 1. Premises and conventions

Take one Cartesian coordinate with Hamiltonian $\hat H=\hat p^2/2m+V(\hat q)$ at inverse temperature $\beta=1/k_BT$. Let $V$ be smooth, bounded below and confining, so that $Z=\mathrm{Tr}\,e^{-\beta\hat H}$ is finite. The Trotter product formula then gives $Z=\lim_{P\to\infty}Z_P$, with

$$Z_P=\mathrm{Tr}\left(e^{-\beta\hat p^2/2mP}\,e^{-\beta V/P}\right)^P .$$

Insert a complete set of position states after each of the $P$ factors. The potential factor is diagonal in position, and the kinetic factor is a Gaussian integral over momentum:

$$\langle q|e^{-\beta\hat p^2/2mP}|q'\rangle=\int\frac{dp}{2\pi\hbar}\,e^{-\beta p^2/2mP+ip(q-q')/\hbar}=\sqrt{\frac{mP}{2\pi\beta\hbar^2}}\;e^{-mP(q-q')^2/2\beta\hbar^2}.$$

The trace closes the chain of positions, or beads, into a ring with $q_{P+1}\equiv q_1$. Multiplying the $P$ factors gives

$$Z_P=\left(\frac{mP}{2\pi\beta\hbar^2}\right)^{P/2}\int d^Pq\;\exp\left[-\beta\left(\tfrac12m\omega_P^2S+U\right)\right],\tag{1}$$

where

$$S=\sum_{j=1}^P(q_j-q_{j+1})^2,\qquad U=\frac1P\sum_{j=1}^PV(q_j),\qquad \omega_P=\frac{\sqrt P}{\beta\hbar}.$$

In this convention the ring is sampled at the physical temperature and the potential is divided by $P$. I take $P\ge2$ throughout.

For many particles I assume Boltzmann statistics, so that each ring closes on itself. The kinetic operator is a sum over Cartesian components, so each component of each particle has its own sum $S$, and $V(q_j)$ becomes the potential energy of the configuration formed by all beads with index $j$. Sections 3 to 7 then apply to each component separately, with $V'$ read as a partial derivative.

### 2. The spectrum with one mass per bead

Give each bead a fictitious mass $m$ and set $V=0$. The equations of motion are

$$\ddot q_j=-\omega_P^2\,(2q_j-q_{j+1}-q_{j-1}).$$

Substituting $q_j\propto e^{2\pi inj/P}$ turns the bracket into $[2-2\cos(2\pi n/P)]\,q_j$, so the frequencies are

$$\omega_n=2\omega_P\sin\frac{\pi n}{P},\qquad n=0,\dots,P-1.\tag{2}$$

The mode $n=0$ translates the ring. The other $P-1$ are the internal modes, and for even $P$ their highest and lowest frequencies are in the ratio $1/\sin(\pi/P)$.

This ratio sets a number of time steps. A velocity Verlet step consists of a half kick of the momentum, a drift of the position and another half kick. For an oscillator of frequency $\omega$ it is a linear map with determinant 1 and trace $2-\omega^2\Delta t^2$, which is stable for $\omega\Delta t<2$. The fastest mode therefore fixes the step, $\Delta t=\eta/\omega_{\max}$ with some $\eta<2$, and one period of a slower mode takes

$$N_{\rm step}=\frac{2\pi}{\eta}\,\frac{\omega_{\max}}{\omega}\tag{3}$$

steps. Multiplying all masses by a common factor leaves (3) unchanged. To reduce it, different modes have to be given different masses.

### 3. The springs become a sum of squares

Measure positions from the first bead, $x_k=q_k-q_1$. Then $x_1=x_{P+1}=0$, differences of neighbours are unchanged, and the staging variables are

$$u_k=x_k-\frac{k-1}{k}\,x_{k+1},\qquad k=2,\dots,P.\tag{4}$$

For $k=P$ this reads $u_P=x_P=q_P-q_1$.

Two terms of $S$ contain $x_2$, namely $x_2^2+(x_2-x_3)^2$. Completing the square in $x_2$ turns them into $2(x_2-x_3/2)^2+x_3^2/2$. The remainder $x_3^2/2$ now joins the next spring, $(x_3-x_4)^2$, and the square can be completed in $x_3$. At stage $k$ the expression to be treated is

$$\frac{x_k^2}{k-1}+(x_k-x_{k+1})^2=\frac{k}{k-1}\,x_k^2-2x_kx_{k+1}+x_{k+1}^2 .$$

Squaring (4) gives

$$\frac{k}{k-1}\,u_k^2=\frac{k}{k-1}\,x_k^2-2x_kx_{k+1}+\frac{k-1}{k}\,x_{k+1}^2 .$$

The two right-hand sides differ by $x_{k+1}^2/k$. Hence

$$(x_k-x_{k+1})^2=\frac{k}{k-1}\,u_k^2+\frac{x_{k+1}^2}{k}-\frac{x_k^2}{k-1}.\tag{5}$$

Sum (5) from $k=2$ to $P$. The last two terms telescope to $x_{P+1}^2/P-x_2^2$, and $x_{P+1}=0$ because the ring is closed:

$$\sum_{k=2}^P(x_k-x_{k+1})^2=\sum_{k=2}^P\frac{k}{k-1}\,u_k^2-x_2^2 .$$

Since $x_1=0$, the term $x_2^2$ equals $(x_1-x_2)^2$, which is the one spring missing on the left. Moving it across and multiplying by $m$ gives

$$\boxed{\;\sum_{j=1}^Pm\,(q_j-q_{j+1})^2=\sum_{k=2}^Pm_ku_k^2,\qquad m_k=\frac{k}{k-1}\,m\;}\tag{6}$$

The variable $u_1$ is absent, because changing it at fixed $u_2,\dots,u_P$ moves the ring rigidly. For $P=3$, equation (6) says

$$(q_1-q_2)^2+(q_2-q_3)^2+(q_3-q_1)^2=2\left(q_2-\frac{q_1+q_3}{2}\right)^2+\frac32\,(q_3-q_1)^2 .$$

### 4. The Jacobian and the inverse map

The transformation is the product of two linear maps.

The first takes $(q_1,q_2,\dots,q_P)$ to $(q_1,x_2,\dots,x_P)$. It subtracts the first coordinate from each later one, so its matrix is lower triangular with ones on the diagonal.

The second takes $(q_1,x_2,\dots,x_P)$ to $(u_1,\dots,u_P)$. By (4) it subtracts from each $x_k$ a multiple of the next one, and it leaves $q_1$ and $x_P$ alone. Its matrix is upper triangular with ones on the diagonal.

The determinant of a triangular matrix is the product of its diagonal entries, so

$$\boxed{\;\det\frac{\partial u}{\partial q}=1\;}\tag{7}$$

The map is therefore invertible, and $d^Pq=d^Pu$. Solving the definition of $u_k$ for $q_k$ gives

$$q_k=u_k+\frac{k-1}{k}\,q_{k+1}+\frac{u_1}{k},\qquad k=P,P-1,\dots,2,\tag{8}$$

which runs downwards from $q_{P+1}=q_1=u_1$.

For a closed form, divide (4) by $k-1$:

$$\frac{x_k}{k-1}-\frac{x_{k+1}}{k}=\frac{u_k}{k-1}.$$

Summing from a given $k$ up to $P$ telescopes the left side to $x_k/(k-1)$. Thus

$$q_k=u_1+\sum_{l=k}^P\frac{k-1}{l-1}\,u_l,\qquad k=2,\dots,P.\tag{9}$$

With (6) and (7), the partition function (1) becomes

$$Z_P=\left(\frac{mP}{2\pi\beta\hbar^2}\right)^{P/2}\int d^Pu\;\exp\left[-\beta\left(\sum_{k=2}^P\tfrac12m_k\omega_P^2u_k^2+U\big(q(u)\big)\right)\right].\tag{10}$$

Equations (1) and (10) are the same integral, for any $P\ge2$ and any potential allowed in section 1.

### 5. The free ring

For $V=0$ the weight in (10) factorises. The $u_k$ with $k\ge2$ are then independent Gaussian variables with zero mean and

$$\langle u_k^2\rangle=\frac{1}{\beta m_k\omega_P^2}=\frac{k-1}{k}\,\sigma^2,\qquad \sigma^2=\frac{\beta\hbar^2}{mP}.\tag{11}$$

Drawing these variables and applying (8) produces independent free rings. By (9) and (11), the mean square distance of bead $k$ from bead 1 is

$$\langle(q_k-q_1)^2\rangle=\sigma^2\sum_{l=k}^P\frac{(k-1)^2}{l(l-1)}=\sigma^2\,\frac{(k-1)(P-k+1)}{P},\tag{12}$$

where the sum telescopes because $1/[l(l-1)]=1/(l-1)-1/l$.

The weight does not depend on $u_1$, so restrict $u_1$ to a length $L$. The prefactor of (10) is $(2\pi\sigma^2)^{-P/2}$, and $\prod_{k=2}^P(k-1)/k=1/P$. The Gaussian integrals give

$$\frac{Z_P}{L}=(2\pi\sigma^2)^{-P/2}\,\frac{(2\pi\sigma^2)^{(P-1)/2}}{\sqrt P}=\sqrt{\frac{m}{2\pi\beta\hbar^2}} .$$

This is the free-particle partition function per unit length, obtained for each $P$. It checks the Jacobian and the product of the masses together.

### 6. Fictitious masses and the common frequency

Introduce a momentum $p_k$ conjugate to each $u_k$, with a positive mass $\mu_k$:

$$H_{\rm st}=\sum_{k=1}^P\frac{p_k^2}{2\mu_k}+\sum_{k=2}^P\tfrac12m_k\omega_P^2u_k^2+U\big(q(u)\big).\tag{13}$$

Integrating $e^{-\beta H_{\rm st}}$ over the momenta gives the weight in (10) times the constant $\prod_k(2\pi\mu_k/\beta)^{1/2}$. That constant cancels from averages of functions of position, so the $\mu_k$ can be chosen freely.

With $F_k=-\partial U/\partial u_k$, Hamilton's equations give

$$\mu_1\ddot u_1=F_1,\qquad \mu_k\ddot u_k=-m_k\omega_P^2u_k+F_k\quad(k\ge2).\tag{14}$$

For $V=0$, mode $k$ oscillates at $\omega_P\sqrt{m_k/\mu_k}$. These frequencies coincide when $\mu_k=c\,m_k$ with one constant $c$, and their common value is $\omega_P/\sqrt c$. I take $c=1$ and $\mu_1=m$:

$$\boxed{\;\mu_1=m,\quad\mu_k=m_k\quad\Longrightarrow\quad\ddot u_k=-\omega_P^2u_k\quad(k\ge2,\ V=0)\;}\tag{15}$$

To see why this does not contradict (2), write the kinetic energy in bead coordinates. The transformation is linear with constant coefficients, so (6) holds for velocities too:

$$\sum_{k=1}^P\tfrac12\mu_k\dot u_k^2=\tfrac12m\,\dot q_1^2+\tfrac12m\sum_{j=1}^P(\dot q_j-\dot q_{j+1})^2 .\tag{16}$$

This differs from the kinetic energy $\tfrac12m\sum_j\dot q_j^2$ behind (2), so the two mechanical systems are different. In (16) the internal kinetic energy is the same quadratic form as the spring energy. A deformation that is stiffer is heavier by the same factor, and the ratio of stiffness to mass is $\omega_P^2$ for all of them.

### 7. The force recursion

The potential is evaluated at the bead positions, which yields the bead forces

$$f_j=-\frac{\partial U}{\partial q_j}=-\frac1P\,V'(q_j).$$

By the chain rule, $F_k=\sum_jf_j\,\partial q_j/\partial u_k$. The derivatives follow from $q_1=u_1$ and (9):

$$\frac{\partial q_j}{\partial u_1}=1,\qquad \frac{\partial q_j}{\partial u_k}=\begin{cases}\dfrac{j-1}{k-1},&j\le k,\\ 0,&j>k,\end{cases}\qquad(k\ge2).\tag{17}$$

Therefore $F_1=\sum_jf_j$, and for $k\ge2$

$$(k-1)\,F_k=\sum_{j=2}^k(j-1)\,f_j .$$

For $k\ge3$, the same sum without its last term equals $(k-2)F_{k-1}$. Subtracting it and dividing by $k-1$ gives

$$\boxed{\;F_1=\sum_{j=1}^Pf_j,\qquad F_k=f_k+\frac{k-2}{k-1}\,F_{k-1}\quad(k=2,\dots,P)\;}\tag{18}$$

At $k=2$ the coefficient vanishes, so the recursion starts from $F_2=f_2$ and $F_1$ does not enter it. Positions are built downwards in $k$ by (8) and forces upwards by (18). Each sweep takes a number of operations proportional to $P$.

One time step then has five parts:

1. Advance each $p_k$ by $\Delta t/2$ times its total force, the right-hand side of (14).
2. Advance each $u_k$ by $\Delta t\,p_k/\mu_k$.
3. Rebuild the beads with (8), evaluate the $f_j$, and convert them with (18).
4. Repeat the half kick with the new forces.
5. Replace $p_k$ by $a\,p_k+\sqrt{(1-a^2)\mu_k/\beta}\;\xi_k$, with independent standard normal numbers $\xi_k$ and $a=e^{-\gamma\Delta t}$ for a friction $\gamma>0$.

The last part is the thermostat. It preserves a Gaussian momentum distribution of variance $\mu_k/\beta$, because $a^2+(1-a^2)=1$. The first four parts tend to the Hamiltonian flow of (13) as $\Delta t\to0$, and that flow preserves $e^{-\beta H_{\rm st}}$ by Liouville's theorem and energy conservation. On the premise that the thermostatted motion is ergodic, its time averages in this limit are averages with the weight in (10).

### 8. What a harmonic potential does to the common frequency

The forces $F_k$ couple the staging variables, so the equality in (15) belongs to the free ring. The splitting can be bounded for $V=\tfrac12m\Omega^2q^2$. Define

$$y=\beta\hbar\Omega,\qquad \varepsilon=\frac{\Omega^2}{P\omega_P^2}=\frac{y^2}{P^2}.$$

With one mass per bead, $U$ adds $\Omega^2/P$ to each squared frequency in (2):

$$\omega_n=\omega_P\sqrt{4\sin^2(\pi n/P)+\varepsilon}.\tag{19}$$

At fixed $y$ and large $P$, the ratio of the highest to the lowest internal frequency behaves as $2P/\sqrt{4\pi^2+y^2}$. It grows in proportion to $P$.

In staging variables, write $\sum_jq_j^2=u^{\mathsf T}Gu$ with $G_{kl}=\sum_j(\partial q_j/\partial u_k)(\partial q_j/\partial u_l)$. Inserting (17) and summing the integers and their squares gives the symmetric matrix

$$G_{11}=P,\qquad G_{1k}=\frac k2,\qquad G_{kl}=\frac{k(2k-1)}{6(l-1)}\quad(2\le k\le l).$$

Let $W$ be the diagonal matrix with entries $\mu_k/m$, and let $D$ be the same matrix with its first entry replaced by zero. The kinetic energy is $\tfrac12m\,\dot u^{\mathsf T}W\dot u$, and the potential energy including the springs is $\tfrac12m\omega_P^2\,u^{\mathsf T}(D+\varepsilon G)u$. The frequencies are $\omega_P\sqrt{\lambda}$, where

$$\det(D+\varepsilon G-\lambda W)=0 .\tag{20}$$

Order the roots as $\lambda_0\le\lambda_1\le\dots\le\lambda_{P-1}$, and call the upper $P-1$ modes internal. They are eigenvalues of the sum of $\mathrm{diag}(0,1,\dots,1)$ and $\varepsilon W^{-1/2}GW^{-1/2}$. The second matrix is positive semidefinite, because $u^{\mathsf T}Gu$ is a sum of squares. By Weyl's inequality, adding it raises each ordered eigenvalue by an amount between zero and its own largest eigenvalue, which is at most its trace:

$$\varepsilon\,\mathrm{Tr}(W^{-1}G)=\varepsilon\left(P+\sum_{k=2}^P\frac{2k-1}{6}\right)=\varepsilon\left(P+\frac{P^2-1}{6}\right).$$

Hence the internal modes obey

$$1\le\lambda_n\le1+y^2\left(\frac1P+\frac{P^2-1}{6P^2}\right),\qquad n=1,\dots,P-1.\tag{21}$$

For $P\ge2$ the upper limit is below $1+2y^2/3$. With staging, the spread of the internal frequencies thus stays bounded however many beads are used.

For the remaining mode, take the trial vector $u=(1,0,\dots,0)$. It has Rayleigh quotient $\varepsilon P$, so $\lambda_0\le\varepsilon P$ and the slowest frequency is at most $\Omega$.

### 9. Numbers for para-H₂

Treat each molecule as a point of mass 2.016 amu obeying Boltzmann statistics, at $T$ = 14 K with $P$ = 48.

The common frequency of the free ring is $\omega_P$ = 12.7 ps⁻¹. The staging masses fall from $m_2$ = 4.03 amu to $m_P$ = 2.06 amu. By (11), the root-mean-square amplitudes per Cartesian component rise from 0.134 Å for $u_2$ to 0.187 Å for $u_P$. By (12), opposite beads of the free ring are a root-mean-square distance of 0.655 Å apart along each axis. With one mass per bead, the internal frequencies (2) of the same ring run from 1.66 to 25.4 ps⁻¹, a ratio of 15.3, which staging reduces to 1.

To include a potential, model the cage formed by a molecule's neighbours in the liquid as an isotropic harmonic well with an assumed frequency $\Omega$ = 7.0 ps⁻¹, so that $y$ = 3.82. Take an assumed step parameter $\eta$ = 0.2. The following values belong to this model. They come from (19), from the roots of (20), and from (3).

| Quantity | One mass per bead | Staging |
|---|---|---|
| Slowest mode (ps⁻¹) | 1.01 | 4.80 |
| Lowest internal mode (ps⁻¹) | 1.94 | 12.7 |
| Highest internal mode (ps⁻¹) | 25.4 | 20.6 |
| Highest / lowest internal frequency | 13.1 | 1.62 |
| Time step (fs) | 7.87 | 9.70 |
| Steps per period of the slowest mode | 790 | 135 |

The cage splits the common staging frequency into a band whose edges are in the ratio 1.62, within the limit of 1.93 set by (21). The time step grows by a factor of 1.23 and the slowest mode becomes 4.75 times as fast, so one period of that mode takes fewer steps by a factor of 5.86.